# Critical misfit for solitons in a strained film on a periodic substrate

## Scaling fixes the form of the answer

A row of film atoms lies on a rigid crystal surface of period $a$. Let $u(x)$ be its displacement from registry and $f$ the misfit, the slope $u'$ that the free row would adopt. The energy is

$$E=\int dx\left[\frac K2(u'-f)^2+V\left(1-\cos\frac{2\pi u}{a}\right)\right].$$

Both $K$ and $V$ are energies per length, while $u'$ and $f$ are pure numbers. On a long row, a critical misfit can therefore depend only on $V/K$. Put $x=\lambda\xi$ with $\lambda>0$, leaving $u$ unchanged. Since $u'=u_\xi/\lambda$ and $dx=\lambda\,d\xi$,

$$E=\int d\xi\left[\frac{K/\lambda}{2}(u_\xi-\lambda f)^2+\lambda V\left(1-\cos\frac{2\pi u}{a}\right)\right].$$

This is the same problem with $K\to K/\lambda$, $V\to\lambda V$, $f\to\lambda f$. Hence $f_c(\lambda^2V/K)=\lambda f_c(V/K)$, which requires $f_c=\gamma\sqrt{V/K}$. The number $\gamma$ remains to be found.

## Theorem and assumptions

The substrate is rigid, the row is harmonic and continuous, and the temperature is zero. The row is long, and its ends lie at potential minima, with $u=0$ on the left and $u=Na$ on the right; free ends are treated below. The integer $N$ is the winding. Take $f>0$; for $f<0$, replace $u$ by $-u$ and $f$ by $|f|$. The formulas hold in atomic units, with $K,V$ in hartree/bohr, and contain no $\hbar$.

**Theorem.** Define

$$E_1=\frac{4a}{\pi}\sqrt{KV},\qquad f_c=\frac{E_1}{Ka}=\frac4\pi\sqrt{\frac VK}.$$

For $f<f_c$ every profile with $N\ne0$ has higher energy than the coherent state $u=0$. For $f>f_c$ a single soliton, across which $u$ rises by $a$, has lower energy than the coherent state.

**Lemma 1 (the misfit acts through the winding).** Expand

$$\frac K2(u'-f)^2=\frac K2u'^2-Kfu'+\frac K2f^2.$$

The last term is the energy density of the coherent state. Subtracting it and integrating the middle term gives

$$\Delta E=\int dx\left[\frac K2u'^2+V\left(1-\cos\frac{2\pi u}{a}\right)\right]-KfNa.$$

Each soliton thus gains $Kfa$, whatever its shape.

**Lemma 2 (the cost has a lower bound).** The integral in Lemma 1 is at least $|N|E_1$.

*Proof.* Write $s=|\sin(\pi u/a)|$, so that $1-\cos(2\pi u/a)=2s^2$. Completing the square,

$$\frac K2u'^2+2Vs^2=\frac12\left(\sqrt K|u'|-2\sqrt V s\right)^2+2\sqrt{KV}\,s|u'|.$$

The square is not negative. While $u$ goes from $0$ to $Na$ it crosses $|N|$ whole periods, so

$$\int s|u'|\,dx\ge |N|\int_0^a\sin\frac{\pi u}{a}\,du=\frac{2a}{\pi}|N|.$$

Multiplication by $2\sqrt{KV}$ gives $|N|E_1$. $\square$

For $N=1$, equality requires a rising profile with a vanishing square:

$$u'=2\sqrt{\frac VK}\sin\frac{\pi u}{a}.$$

Separating variables and using $\int du/\sin(\pi u/a)=(a/\pi)\ln\tan(\pi u/2a)$,

$$u=\frac{2a}{\pi}\arctan e^{x/\ell},\qquad \ell=\frac{a}{2\pi}\sqrt{\frac KV},$$

with the centre at $x=0$. The tails decay as $e^{-|x|/\ell}$, so a row much longer than $\ell$ reaches the bound up to exponentially small terms.

**Proof of the theorem.** The lemmas give

$$\Delta E\ge |N|E_1-NKfa\ge |N|(E_1-Kfa)=|N|Ka(f_c-f).$$

For $f<f_c$ this is positive for every $N\ne0$, so no cluster of solitons can become favourable before a single one does. For $f>f_c$ the soliton has $\Delta E=E_1-Kfa<0$. $\square$

## Above threshold: a lattice of solitons

Once one soliton pays, more enter until their repulsion balances the gain. A stationary profile obeys $Ku''=(2\pi V/a)\sin(2\pi u/a)$. Multiplying by $u'$ and integrating,

$$\frac K2u'^2-2V\sin^2\frac{\pi u}{a}=C.$$

For a profile that keeps rising, $C>0$. Let $L$ be the length over which $u$ rises by $a$, and define

$$J(C)=K\int_0^a u'\,du,\qquad u'=\sqrt{\frac2K\left(C+2V\sin^2\frac{\pi u}{a}\right)}.$$

The first integral replaces the potential by $Ku'^2/2-C$. The energy of one period relative to the coherent state is therefore

$$A(L)=\int_0^L(Ku'^2-C)\,dx-Kfa=J-CL-Kfa.$$

Since $\partial u'/\partial C=1/(Ku')$, we have $dJ/dC=\int_0^a du/u'=L$. Hence

$$\frac{dA}{dL}=\left(\frac{dJ}{dC}-L\right)\frac{dC}{dL}-C=-C.$$

A larger $C$ means a steeper profile and a smaller $L$, so $A''=-dC/dL>0$. This convexity expresses the repulsion and makes equal spacings better than unequal ones. The energy per length obeys

$$\frac{d}{dL}\frac AL=\frac{-CL-A}{L^2}=\frac{Kfa-J}{L^2}.$$

As $L$ grows, $J$ falls, so the derivative changes from negative to positive at $J=Kfa$, which is the minimum. As $L\to\infty$, $C\to0$ and $J\to E_1$; a finite spacing therefore requires $f>f_c$.

To evaluate the integrals, put $k^2=2V/(C+2V)$. Then $C+2V\sin^2=(2V/k^2)(1-k^2\cos^2)$ and

$$u'=\frac2k\sqrt{\frac VK}\sqrt{1-k^2\cos^2\frac{\pi u}{a}}.$$

With $\mathcal K(k)$ and $\mathcal E(k)$ the complete elliptic integrals of the first and second kind, the angle $\pi u/a$ runs from $0$ to $\pi$ and supplies twice the quarter-period integral:

$$\frac{f}{f_c}=\frac{\mathcal E(k)}{k},\qquad L=2k\ell\,\mathcal K(k).$$

**Near threshold.** Let $k'^2=1-k^2\to0$ and $\Lambda=\ln(4/k')$. To leading order $\mathcal K\simeq\Lambda$, $\mathcal E\simeq1+\tfrac12k'^2(\Lambda-\tfrac12)$ and $1/k\simeq1+\tfrac12k'^2$. Thus $L\simeq2\ell\Lambda$, or $k'\simeq4e^{-L/2\ell}$, and

$$\frac f{f_c}-1\simeq\frac{k'^2}{2}\left(\Lambda+\frac12\right)\simeq4\left(1+\frac L\ell\right)e^{-L/\ell}.$$

The density $1/L$ starts continuously from zero, but rises steeply because the repulsion is exponentially weak.

**Large misfit.** As $k\to0$, both elliptic integrals tend to $\pi/2$. Then $k\simeq\pi f_c/2f$ and $L\simeq\pi k\ell\simeq\pi^2\ell f_c/2f$. Since $\ell f_c=2a/\pi^2$, this becomes $L\simeq a/f$: the row recovers its natural spacing.

## Free ends: favourable does not mean immediate

At a free right end, the boundary term in the variation of $E$ is $K(u'-f)\delta u$, so equilibrium requires $u'=f$. Hold the end at $u=w$, with $0\le w\le a$ and the distant interior at $u=0$. The square in Lemma 2 can again be made zero, so the lowest energy is

$$W(w)=2\sqrt{KV}\int_0^w\sin\frac{\pi u}{a}\,du-Kfw=\frac{E_1}{2}\left(1-\cos\frac{\pi w}{a}\right)-Kfw.$$

Setting $W'(w)=0$ gives

$$\sin\frac{\pi w}{a}=\frac f{f_s},\qquad f_s=2\sqrt{\frac VK}=\frac\pi2f_c.$$

Let $\theta=\arcsin(f/f_s)$. For $f<f_s$ there is a minimum at $w=a\theta/\pi$ and a maximum at $w=a(1-\theta/\pi)$. Their difference is the entry barrier

$$B=E_1\cos\theta-Kfa\left(1-\frac{2\theta}{\pi}\right).$$

Between these two points $W'>0$, so $B>0$ for every $f<f_s$. The coherent state is therefore metastable for $f_c<f<f_s$. At $f=f_c$ we have $Kfa=E_1$ and $\sin\theta=2/\pi$, so $B/E_1=\cos\theta-1+2\theta/\pi\simeq0.21$. At $f_s$ the minimum and maximum merge at $\theta=\pi/2$, and the barrier vanishes.

Free ends do not move $f_c$. Continuing the integral with $|\sin|$ gives $W(w+a)=W(w)+E_1-Kfa$: the edge relaxation is the same with and without a distant soliton.

## Example: one and two copper layers on Ru(0001)

The film is in tension, so $f$ denotes the magnitude of the misfit. The example treats a row stretched only along its length; the stretch across the row, considered below, lowers both thresholds. Rough values are $a=0.27$ nm, $f=0.055$, layer height $0.21$ nm and film modulus $150$ GPa. With row spacing $a\sqrt3/2=0.234$ nm, modulus times layer height times row spacing gives $K=45.97$ eV/nm for one layer. The sliding barrier $2Va=0.060$ eV per atom is a chosen round value, so

$$V=\frac{0.060}{2\times0.27}=0.1111\ \text{eV/nm}.$$

If $n$ layers move together, $K$ is multiplied by $n$ while $V$ is held fixed.

| Quantity | One layer | Two layers |
|---|---:|---:|
| $K$ (eV/nm) | 45.97 | 91.94 |
| $f_c$ | 0.0626 | 0.0443 |
| $\ell$ (nm) | 0.874 | 1.236 |
| $E_1$ (eV per row) | 0.777 | 1.099 |
| $Kfa$ (eV per row) | 0.683 | 1.365 |
| $E_1-Kfa$ (eV per row) | +0.094 | −0.267 |

For one layer, for instance, $f_c=(4/\pi)\sqrt{0.1111/45.97}=0.0626$, above the misfit. The elastic constants of bulk copper give a film modulus nearer $174$ GPa, which would lower both thresholds by 7% and leave them on the same sides of the misfit. The second layer doubles the elastic gain but raises the soliton cost only by $\sqrt2$, and the sign changes. In this model $f_c(n)=f_c(1)/\sqrt n$, so the coherent film is stable for $n<(f_c(1)/f)^2\simeq1.3$. This thickness rule assumes a film thin compared with $\ell$ whose layers share one displacement.

For two layers $f/f_c=1.243$, which gives $k=0.921$ and $L=5.43$ nm (54.3 Å). Direct numerical minimization of the energy per length also gives $5.43$ nm. Here $x$ labels the film atoms by their coherent sites. In a film under tension the atoms of one period $L$ cover one site fewer after relaxation, so the distance between solitons on the surface is $L-a=5.16$ nm. The solitons relieve a mean misfit $a/L=0.0497$, or 90% of $f$. The misfit is below $f_s=0.0695$, so without stretch across the row a coherent two-layer row is still metastable, with an edge barrier of $0.100$ eV per row. At a chosen growth temperature of 500 K, $k_BT=0.043$ eV, so the barrier is only about $2.3\,k_BT$ and cannot keep an isolated row coherent for long.

The change of state between one and two layers depends on the chosen barrier. Solving $f=f_c$ for it gives $2Va=2aK(\pi f/4)^2$, or $0.0463$ eV for one layer and $0.0926$ eV for two. In this single-row model, at fixed $f$ and film modulus, values between these limits leave a one-layer film coherent and relax a two-layer film, whose layers then slip together over the substrate.

## What the model neglects

Each effect below is evaluated alone, with the other parameters fixed.

**Discrete atoms.** Relaxing the row atom by atom gives $f_c=0.0625$ and $0.0442$ for one and two layers, hardly different from the continuum.

**Elastic substrate.** Take the stress function $\psi=bze^{-qz}\cos qx$, with $z$ pointing into the substrate. At $z=0$ the normal stress $\partial_x^2\psi$ vanishes, the shear stress is $-\partial_x\partial_z\psi=bq\sin qx$, and $\sigma_{xx}=\partial_z^2\psi=-2bq\cos qx$. Dividing $\sigma_{xx}$ by the plane-strain modulus $M_s$ and integrating over $x$ gives a displacement amplitude $2/(M_sq)$ per unit shear. A film of modulus $M_f$ and thickness $H$ responds with $1/(M_fHq^2)$. The two compliances add, so $Kq^2$ becomes $Kq^2/(1+cq)$ with $c=2M_fH/M_s$. A trial soliton of width $\lambda$ has the transform $a\,\mathrm{sech}(\pi q\lambda/2)$ of $u'$ and costs

$$\frac{Ka^2}{2\pi}\int_0^\infty\frac{\mathrm{sech}^2(\pi q\lambda/2)}{1+cq}\,dq+4V\lambda.$$

The gain $Kfa$ is unchanged because the correction vanishes at $q=0$. With $M_s=500$ GPa, minimizing over $\lambda$ gives upper bounds on this model's threshold of $0.0607$ and $0.0424$.

**Lagging upper layer.** Let a shear modulus $G=40$ GPa couple two layers of height $d$. Eliminating the upper displacement multiplies $2K_1q^2$, with $K_1$ the one-layer stiffness, by $\tfrac12[1+1/(1+M_fd^2q^2/G)]$. The same trial soliton gives an upper bound of $0.0439$ for two layers.

**Anharmonic film.** Replace the elastic energy by $K\phi(\varepsilon)$, where $\phi=(1-e^{-g\varepsilon})^2/2g^2$, $\varepsilon=f-u'$ and $g=4$ is a rough value. With $v=u'$ and $dx=du/v$, the threshold condition is

$$\int_0^a du\,\min_{v>0}\frac{\phi(f-v)-\phi(f)+(2V/K)\sin^2(\pi u/a)}{v}=0.$$

It gives $0.0746$ and $0.0498$, higher than the harmonic thresholds by 19% and 12%.

**Stretch across the row.** A coherent film is stretched by $f$ in both in-plane directions. For straight solitons perpendicular to the row, the strain along it is $f-u'$ and the strain across it stays $f$. With $\nu$ the ratio of the coupling stiffness to the film modulus, the elastic energy is proportional to $(f-u')^2+2\nu f(f-u')+f^2$. The term linear in $u'$ is multiplied by $1+\nu$, so a soliton gains $(1+\nu)Kfa$ at unchanged cost, and the threshold becomes $f_c/(1+\nu)$. For a Cu(111) film $\nu\simeq0.5$, which gives about $0.042$ and $0.030$. At the chosen barrier the relaxed state would then have the lower energy for both films. For a coherent single layer and a relaxed double layer to be the states of lower energy, the barrier would have to lie between about $0.104$ and $0.208$ eV. The condition at a free end becomes $u'=(1+\nu)f$, so $f_s$ is also divided by $1+\nu$, to about $0.066$ and $0.046$. At zero temperature a coherent one-layer row is then still metastable, but a coherent two-layer row is not. With $f$ replaced by $(1+\nu)f$, the formula for $B$ gives the one-layer row an edge barrier of only about $0.05$ eV. This is close to $k_BT$ at 500 K, so the barrier offers little protection at the growth temperature.

**Shape of the potential.** For a general potential $U(u)\ge0$ of period $a$ that vanishes at its lowest minima, $u=0,\pm a,\ldots$, the square in Lemma 2 gives $f_c=a^{-1}\int_0^a\sqrt{2U/K}\,du$. Take $U\propto\sin^2(2\pi u/a)+0.3\sin^2(\pi u/a)$, scaled to the same barrier. This has a second well halfway, at 0.26 of the barrier height, and gives $0.0691$ and $0.0489$.

**Temperature.** Near a minimum the potential is $Ku^2/2\ell^2$. Equipartition gives

$$\langle u^2\rangle=\int\frac{dq}{2\pi}\frac{k_BT}{K(q^2+\ell^{-2})}=\frac{k_BT\,\ell}{2K}.$$

The mean square phase $p=(2\pi/a)^2\langle u^2\rangle$ is $0.222$ and $0.157$. A Gaussian average of the cosine reduces $V$ by $e^{-p/2}$ and $f_c$ by $e^{-p/4}$, to about $0.059$ and $0.043$. This is a first-order estimate of the effect of small vibrations: it lowers the soliton cost by $E_1p/4=k_BT$, whereas the full harmonic sum over modes, with the translation of the soliton set apart, lowers it by $k_BT\ln2$ and gives about $0.060$ and $0.043$. An isolated row also has no sharp transition at finite temperature, because solitons of finite energy are thermally excited. For one layer a soliton costs $0.094$ eV, only about $2.2\,k_BT$ at 500 K, so an isolated row would hold many of them and would not be coherent. In a film a soliton is a line crossing many rows, and its cost grows with its length; the single-row estimate does not describe that case. Separately, an expansion difference of $10^{-5}$ K$^{-1}$ over 200 K lowers $f$ by $0.002$.

**The real film.** The first copper layer on Ru(0001) is known to grow in registry, while the second contains misfit dislocations. The single-row model gives the same order, but only because the chosen barrier lies inside its window; with the stretch across the row included, the relaxed state would have the lower energy for the first layer too. Taken singly, none of the other threshold shifts changes either verdict, although thermal solitons would destroy the coherence of an isolated one-layer row at 500 K. For one layer on an elastic substrate this is not proved: coherence needs a threshold above $0.055$, and $0.0607$ is only an upper bound on it. Combined shifts can change the verdicts. Adding the anharmonic and shape shifts for two layers gives $0.0443+0.0055+0.0046=0.0544$; the two effects reinforce each other, and applied together they give about $0.055$, level with the assumed misfit and above the $0.053$ left after thermal expansion. For one layer, the larger film modulus, the elastic substrate and thermal smearing together lower the threshold to about $0.053$, while the anharmonic and shape effects raise it. Neither verdict of the single-row model is therefore secure. A real film can also move sideways between stacking sites, and its dislocation lines can meander; neither is included. The scaling with $\sqrt{V/K}$ is thus a result of the stated model, while the verdicts for one and two layers both need a measured or computed sliding potential. The complete numerical output follows.

## Computed results

```
period a = 0.27 nm, row spacing = 0.234 nm
misfit f = 0.055, layer height = 0.21 nm
film modulus = 150 GPa, shear = 40 GPa
substrate modulus = 500 GPa
sliding barrier 2Va = 0.060 eV/atom, V = 0.1111 eV/nm
growth temperature = 500 K, kT = 0.0431 eV
--- 1 layer(s): K = 45.97 eV/nm
critical misfit f_c = 0.0626
free-end limit f_s = 0.0983
width ell = 0.874 nm = 8.74 angstrom = 3.24 a
soliton cost E1 = 0.777 eV, gain Kfa = 0.683 eV
net soliton energy = +0.094 eV per row
barrier at which f_c equals f = 0.0463 eV/atom
f_c, discrete atoms = 0.0625
f_c, elastic substrate (upper bound) = 0.0607
f_c, Morse film = 0.0746
f_c, second well halfway = 0.0691
mean square thermal phase = 0.222 rad^2
f_c, thermal smearing (estimate) = 0.0592
--- 2 layer(s): K = 91.94 eV/nm
critical misfit f_c = 0.0443
free-end limit f_s = 0.0695
width ell = 1.236 nm = 12.36 angstrom = 4.58 a
soliton cost E1 = 1.099 eV, gain Kfa = 1.365 eV
net soliton energy = -0.267 eV per row
barrier at which f_c equals f = 0.0926 eV/atom
f_c, discrete atoms = 0.0442
f_c, elastic substrate (upper bound) = 0.0424
f_c, Morse film = 0.0498
f_c, second well halfway = 0.0489
mean square thermal phase = 0.157 rad^2
f_c, thermal smearing (estimate) = 0.0426
--- 2 layers, further results
f/f_c = 1.243, elliptic modulus k = 0.9211
soliton spacing = 5.43 nm = 54.3 angstrom
spacing from direct minimization = 5.43 nm
mean relieved misfit a/L = 0.0497
relieved fraction of misfit = 0.904
energy density relative to coherent = -0.0397 eV/nm per row
edge entry barrier = 0.100 eV per row
f_c, upper layer lags (upper bound) = 0.0439
--- inputs and sizes of the neglected effects
Morse exponent times bond length = 4.0
halfway well / barrier = 0.260
expansion gap = 1e-05 1/K over 200 K
misfit change by thermal expansion = -0.0020
lowest energy/bound ratio, random profiles = 1.0017
```
